# Height of a porous alumina film per aluminium thickness consumed: verification in Python

```python
"""Height of a porous anodic alumina film per thickness of aluminium consumed.

Result under test:
    H/h = f * [M_ox/(2 M_Al)] * (rho_Al/rho_s) / (1 - P)
H: mean film height; h: mean metal thickness consumed;
f: fraction of oxidised Al retained in the film; P: pore volume fraction;
rho_s: density of the solid skeleton; rho_Al: density of the metal;
M_ox, M_Al: molar masses of Al2O3 and Al.
The independent road counts atoms in an explicit hexagonal pore cell.
Lengths are in nm inside the geometry functions.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

# Material inputs
M_AL = 26.982                 # g/mol
M_O = 15.999                  # g/mol
M_OX = 2 * M_AL + 3 * M_O     # g/mol
RHO_AL = 2.70                 # g/cm3
RHO_S = 3.1                   # g/cm3
POROSITY = 0.10
RETENTION = 0.70
LATTICE = 0.405               # nm, fcc aluminium, used only in atom counts

# Rough process inputs
CONSUMED = 10000.0            # nm
SPACING = 100.0               # nm, between pore centres
BARRIER = 45.0                # nm
VOLTAGE = 40.0                # V
CURRENT = 5.0e-3              # A/cm2
WALL_RATE = 0.05              # nm/min, dissolution normal to pore wall
FOREIGN = 0.03                # mass fraction of skeleton without Al


def height_ratio(f=RETENTION, p=POROSITY, rho_s=RHO_S):
    return f * M_OX / (2 * M_AL) * RHO_AL / rho_s / (1 - p)


# Hexagonal pore cell: distance of each sample point from nearest pore axis
cell_area = np.sqrt(3) / 2 * SPACING**2
pore_radius = SPACING * np.sqrt(np.sqrt(3) * POROSITY / (2 * np.pi))
n_grid = 600
u, v = np.meshgrid((np.arange(n_grid) + 0.5) / n_grid,
                   (np.arange(n_grid) + 0.5) / n_grid)
x = SPACING * (u + 0.5 * v)
y = SPACING * np.sqrt(3) / 2 * v
distance = np.full_like(x, np.inf)
for i in (0, 1):
    for j in (0, 1):
        px = SPACING * (i + 0.5 * j)
        py = SPACING * np.sqrt(3) / 2 * j
        distance = np.minimum(distance, np.hypot(x - px, y - py))
in_pore = distance < pore_radius
assert abs(in_pore.mean() - POROSITY) < 5e-4  # sampling error of the circle

metal_atoms = 4 / LATTICE**3                  # Al atoms per nm3 of metal
oxide_atoms = 2 * RHO_S / M_OX * constants.N_A * 1e-21  # per nm3 of skeleton


def counted_height(h, f=RETENTION, al_density=oxide_atoms, flat=False):
    """Find the outer surface position that conserves retained Al atoms."""
    if flat:
        metal_cap = np.full_like(distance, BARRIER)
        pore_cap = np.zeros_like(distance)
    else:
        outer = pore_radius + BARRIER
        metal_cap = np.sqrt(outer**2 - distance**2)
        pore_cap = np.sqrt(np.maximum(pore_radius**2 - distance**2, 0))
    centre_depth = h - metal_cap.mean()

    def excess_atoms(rise):
        column = rise + centre_depth + metal_cap
        hole = np.where(in_pore, rise + centre_depth + pore_cap, 0)
        return al_density * (column - hole).mean() - f * metal_atoms * h

    return h + brentq(excess_atoms, -0.8 * h, 4 * h)


ratio = height_ratio()
compact_ratio = height_ratio(f=1, p=0)
level_retention = (1 - POROSITY) / compact_ratio

# Main result; tolerance covers rounded lattice constant and pore sampling
height_1 = counted_height(CONSUMED)
height_2 = counted_height(2 * CONSUMED)
counted_ratio = (height_2 - height_1) / CONSUMED
assert abs(counted_ratio / ratio - 1) < 2e-3
assert abs(ratio - 1.28) < 0.005
wrong_ratio = RETENTION * compact_ratio * (1 + POROSITY)
assert abs(wrong_ratio / counted_ratio - 1) > 5e-3

# Retention at which the outer surface neither rises nor recedes
level_rise = counted_height(CONSUMED, f=level_retention) - CONSUMED
assert abs(level_rise) / CONSUMED < 3e-3

# Constant height offset caused by the pore-free barrier layer
scalloped_offset = 2 * height_1 - height_2
flat_offset = (2 * counted_height(CONSUMED, flat=True)
               - counted_height(2 * CONSUMED, flat=True))
flat_formula = -POROSITY * BARRIER / (1 - POROSITY)
assert abs(flat_offset / flat_formula - 1) < 1e-2
assert flat_formula < scalloped_offset < 0

# Al-free matter in the skeleton at fixed skeletal density
foreign_ratio = ratio / (1 - FOREIGN)
foreign_atoms = oxide_atoms * (1 - FOREIGN)
foreign_counted = (counted_height(2 * CONSUMED, al_density=foreign_atoms)
                   - counted_height(CONSUMED, al_density=foreign_atoms))
assert abs(foreign_counted / CONSUMED / foreign_ratio - 1) < 2e-3

# Amounts per cm2, charge and time
h_cm = CONSUMED * 1e-7
al_moles = RHO_AL * h_cm / M_AL
faraday = constants.N_A * constants.e
charge = 3 * faraday * al_moles
counted_charge = 3 * constants.e * metal_atoms * CONSUMED * 1e14
assert abs(counted_charge / charge - 1) < 2e-3
minutes = charge / CURRENT / 60
oxide_mass = RETENTION * al_moles / 2 * M_OX
solid_thickness = oxide_mass / RHO_S * 1e7
height = ratio * CONSUMED

# Wall dissolution: lost volume by time integration, porosity by final shape
times = np.linspace(0, minutes, 4001)
radii = pore_radius + WALL_RATE * times
growth_rate = height / minutes
wall_area = cumulative_trapezoid(2 * np.pi * radii * growth_rate,
                                 times, initial=0)
lost_volume = trapezoid(WALL_RATE * wall_area, times)
metal_atoms_density = RHO_AL / M_AL * constants.N_A * 1e-21
late_retention = RETENTION - (lost_volume * oxide_atoms
                              / (cell_area * CONSUMED * metal_atoms_density))
late_porosity = trapezoid(np.pi * radii**2, times) / minutes / cell_area
late_ratio = height_ratio(late_retention, late_porosity)
mixed_ratio = height_ratio(RETENTION, late_porosity)
assert abs(late_ratio / ratio - 1) < 1e-5
assert mixed_ratio / ratio - 1 > 0.01

print("INPUTS")
print(f"Molar mass of Al: {M_AL:.3f} g/mol")
print(f"Molar mass of Al2O3: {M_OX:.3f} g/mol")
print(f"Density of aluminium: {RHO_AL:.2f} g/cm3")
print(f"Skeletal density: {RHO_S:.2f} g/cm3")
print(f"Porosity: {POROSITY:.2f}")
print(f"Al retention: {RETENTION:.2f}")
print(f"Lattice constant used in atom count: {LATTICE:.3f} nm")
print(f"Metal thickness consumed: {CONSUMED/1000:.2f} um")
print(f"Pore spacing: {SPACING:.1f} nm")
print(f"Barrier thickness: {BARRIER:.1f} nm")
print(f"Voltage: {VOLTAGE:.1f} V")
print(f"Current density: {CURRENT*1000:.1f} mA/cm2")
print("HEIGHT RATIO")
print(f"Oxide mass per Al mass: {M_OX/(2*M_AL):.4f}")
print(f"Compact-film ratio R0: {compact_ratio:.4f}")
print(f"Pore-free thickness ratio f*R0: {RETENTION*compact_ratio:.4f}")
print(f"Film height ratio, formula: {ratio:.4f}")
print(f"Film height ratio, atom count: {counted_ratio:.4f}")
print(f"Wrong ratio using factor 1+P: {wrong_ratio:.4f}")
print(f"Retention for a level surface: {level_retention:.4f}")
print("WORKED FILM")
print(f"Al consumed: {al_moles*1e6:.2f} umol/cm2")
print(f"Al mass consumed: {al_moles*M_AL*1000:.3f} mg/cm2")
print(f"Al mass retained: {RETENTION*al_moles*M_AL*1000:.3f} mg/cm2")
print(f"Oxide mass: {oxide_mass*1000:.3f} mg/cm2")
print(f"Pore-free oxide thickness: {solid_thickness/1000:.3f} um")
print(f"Film height: {height/1000:.3f} um")
print(f"Rise above original surface: {(height-CONSUMED)/1000:.3f} um")
print(f"Charge without side current: {charge:.2f} C/cm2")
print(f"Anodising time: {minutes:.1f} min")
print(f"Pore diameter: {2*pore_radius:.1f} nm")
print(f"Mean barrier field: {VOLTAGE/BARRIER*10:.2f} MV/cm")
print("NEGLECTED EFFECTS AND SENSITIVITY")
print(f"Height change, flat barrier: {flat_formula:.2f} nm")
print(f"Height change, scalloped barrier: {scalloped_offset:.2f} nm")
print(f"Al-free mass fraction assumed: {FOREIGN:.3f}")
print(f"Ratio with Al-free matter: {foreign_ratio:.4f}")
print(f"Wall dissolution rate: {WALL_RATE:.3f} nm/min")
print(f"Radius increase at pore mouth: {WALL_RATE*minutes:.2f} nm")
print(f"Mean porosity after dissolution: {late_porosity:.4f}")
print(f"Retention after dissolution: {late_retention:.4f}")
print(f"Ratio from both later values: {late_ratio:.4f}")
print(f"False ratio, old f with later P: {mixed_ratio:.4f}")
print(f"Ratio at retention 0.65: {height_ratio(f=0.65):.4f}")
print(f"Ratio at retention 0.75: {height_ratio(f=0.75):.4f}")
print(f"Ratio at porosity 0.08: {height_ratio(p=0.08):.4f}")
print(f"Ratio at porosity 0.12: {height_ratio(p=0.12):.4f}")
print(f"Ratio at skeletal density 3.0 g/cm3: {height_ratio(rho_s=3.0):.4f}")
print(f"Ratio at skeletal density 3.2 g/cm3: {height_ratio(rho_s=3.2):.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS
Molar mass of Al: 26.982 g/mol
Molar mass of Al2O3: 101.961 g/mol
Density of aluminium: 2.70 g/cm3
Skeletal density: 3.10 g/cm3
Porosity: 0.10
Al retention: 0.70
Lattice constant used in atom count: 0.405 nm
Metal thickness consumed: 10.00 um
Pore spacing: 100.0 nm
Barrier thickness: 45.0 nm
Voltage: 40.0 V
Current density: 5.0 mA/cm2
HEIGHT RATIO
Oxide mass per Al mass: 1.8894
Compact-film ratio R0: 1.6456
Pore-free thickness ratio f*R0: 1.1519
Film height ratio, formula: 1.2799
Film height ratio, atom count: 1.2789
Wrong ratio using factor 1+P: 1.2671
Retention for a level surface: 0.5469
WORKED FILM
Al consumed: 100.07 umol/cm2
Al mass consumed: 2.700 mg/cm2
Al mass retained: 1.890 mg/cm2
Oxide mass: 3.571 mg/cm2
Pore-free oxide thickness: 11.519 um
Film height: 12.799 um
Rise above original surface: 2.799 um
Charge without side current: 28.96 C/cm2
Anodising time: 96.5 min
Pore diameter: 33.2 nm
Mean barrier field: 8.89 MV/cm
NEGLECTED EFFECTS AND SENSITIVITY
Height change, flat barrier: -5.00 nm
Height change, scalloped barrier: -4.13 nm
Al-free mass fraction assumed: 0.030
Ratio with Al-free matter: 1.3195
Wall dissolution rate: 0.050 nm/min
Radius increase at pore mouth: 4.83 nm
Mean porosity after dissolution: 0.1319
Retention after dissolution: 0.6752
Ratio from both later values: 1.2799
False ratio, old f with later P: 1.3270
Ratio at retention 0.65: 1.1885
Ratio at retention 0.75: 1.3714
Ratio at porosity 0.08: 1.2521
Ratio at porosity 0.12: 1.3090
Ratio at skeletal density 3.0 g/cm3: 1.3226
Ratio at skeletal density 3.2 g/cm3: 1.2399
ALL CHECKS PASSED
```
